**Voxel depolarization tensor by padded FFT, with independent tests**

The program computes $\bar N_{ij}=(1/n)\sum_{\mathbf a,\mathbf b}K_{ij}(\mathbf a-\mathbf b)$ over the $n$ voxels of a body, where $K$ is the dipole kernel averaged over source and target voxels and $\mathbf E=-N\mathbf P/\varepsilon_0$. It asserts the kernel's primitives by symbolic differentiation, one kernel offset by six-fold quadrature, and the FFT result by an explicit sum. The cube and the centred sphere both return 1/3, but the program also asserts that point dipoles pass these two cases and fail for a 2:1:1 brick. The brick average agrees with a charged-face integral at 0.19831615, and an L-shaped body agrees with a shifted-overlap integral to $5\times10^{-6}$. For off-centre spheres and spheroids, the error of the average falls with refinement, while the worst surface-voxel error of a centred sphere does not. For the L-shaped particle with 25 µC/cm² along $x$, the rigid mean field is −79.6 MV/cm, and a background permittivity of 7 reduces its magnitude to 25.6 MV/cm on 0.5 nm voxels, a value that still falls slightly with refinement. The remaining output sizes screening, tunnelling, stripe domains and temperature drift from rough material values.

## Numerical verification

```python
# RESULT UNDER TEST
# The volume-averaged depolarization tensor of a body made of cubic voxels is
#   Nbar_ij = (1/n) sum_{a,b in body} K_ij(a-b),
# K = dipole kernel averaged over source and target voxel, and the sum is a
# linear convolution, done by FFT on a zero-padded box.
# Symbols: n voxels in the body, M body-box width, box = FFT width (voxels),
# field E = -N P/eps0 for polarization P; lengths in voxels unless a unit is given.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

PI = np.pi


# ---------- voxel-averaged kernel ----------
def log_part(a, b, c):
    return np.arcsinh(a / np.maximum(np.sqrt(b * b + c * c), 1e-150))


def primitive_xx(x, y, z):
    x, y, z = abs(x), abs(y), abs(z)
    r = np.sqrt(x * x + y * y + z * z)
    return (0.5 * y * (z * z - x * x) * log_part(y, x, z)
            + 0.5 * z * (y * y - x * x) * log_part(z, x, y)
            - x * y * z * np.arctan2(y * z, x * r)
            + (2 * x * x - y * y - z * z) * r / 6)


def primitive_xy(x, y, z):
    sign = np.sign(x) * np.sign(y)
    x, y, z = abs(x), abs(y), abs(z)
    r = np.sqrt(x * x + y * y + z * z)
    return sign * (x * y * z * log_part(z, x, y)
                   + y * (3 * z * z - y * y) / 6 * log_part(x, y, z)
                   + x * (3 * z * z - x * x) / 6 * log_part(y, x, z)
                   - z**3 / 6 * np.arctan2(x * y, z * r)
                   - z * y * y / 2 * np.arctan2(x * z, y * r)
                   - z * x * x / 2 * np.arctan2(y * z, x * r)
                   - x * y * r / 3)


def voxel_kernel(primitive, box):
    axis = np.arange(-(box // 2) - 1, box // 2 + 1).astype(float)
    values = primitive(*np.meshgrid(axis, axis, axis, indexing="ij", sparse=True))
    for direction in range(3):
        values = np.diff(values, 2, axis=direction)
    return -np.fft.ifftshift(values) / (4 * PI)


def full_kernel(box):
    diag = voxel_kernel(primitive_xx, box)
    off = voxel_kernel(primitive_xy, box)
    K = np.empty((3, 3, box, box, box))
    K[0, 0] = diag
    K[1, 1] = diag.transpose(1, 0, 2)
    K[2, 2] = diag.transpose(2, 1, 0)
    K[0, 1] = K[1, 0] = off
    K[0, 2] = K[2, 0] = off.transpose(0, 2, 1)
    K[1, 2] = K[2, 1] = off.transpose(2, 0, 1)
    return K


def spectrum(K):
    return np.fft.rfftn(K, axes=(-3, -2, -1))


def convolve(spec, source):
    box, M = spec.shape[-2], source.shape[-1]
    q = np.fft.rfftn(source, s=(box,) * 3, axes=(0, 1, 2))
    return np.fft.irfftn(spec * q, s=(box,) * 3, axes=(0, 1, 2))[:M, :M, :M]


def average_tensor(spec, body):
    N = np.zeros((3, 3))
    for i in range(3):
        for j in range(i, 3):
            N[i, j] = N[j, i] = convolve(spec[i, j], body)[body > 0].mean()
    return N


def apply_operator(spec, p):
    box, M = spec.shape[-2], p.shape[-1]
    q = np.fft.rfftn(p, s=(box,) * 3, axes=(1, 2, 3))
    out = np.einsum("ijabc,jabc->iabc", spec, q)
    return np.fft.irfftn(out, s=(box,) * 3, axes=(1, 2, 3))[:, :M, :M, :M]


# ---------- test: primitives by symbolic differentiation ----------
X, Y, Z = sp.symbols("x y z", positive=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
Lx = sp.asinh(X / sp.sqrt(Y**2 + Z**2))
Ly = sp.asinh(Y / sp.sqrt(X**2 + Z**2))
Lz = sp.asinh(Z / sp.sqrt(X**2 + Y**2))
f_sym = (Y * (Z**2 - X**2) * Ly / 2 + Z * (Y**2 - X**2) * Lz / 2
         - X * Y * Z * sp.atan(Y * Z / (X * R)) + (2 * X**2 - Y**2 - Z**2) * R / 6)
g_sym = (X * Y * Z * Lz + Y * (3 * Z**2 - Y**2) * Lx / 6
         + X * (3 * Z**2 - X**2) * Ly / 6 - Z**3 * sp.atan(X * Y / (Z * R)) / 6
         - Z * Y**2 * sp.atan(X * Z / (Y * R)) / 2
         - Z * X**2 * sp.atan(Y * Z / (X * R)) / 2 - X * Y * R / 3)
point = {X: sp.Rational(7, 10), Y: sp.Rational(13, 10), Z: sp.Rational(19, 10)}
at_point = lambda expr: float(expr.subs(point).evalf(30))
assert abs(at_point(sp.diff(f_sym, Y, Y, Z, Z)) - at_point(1 / R)) < 1e-12
assert abs(at_point(sp.diff(g_sym, X, Y, Z, Z)) - at_point(1 / R)) < 1e-12
assert abs(at_point(sp.diff(g_sym, X)) - at_point(sp.diff(f_sym, Y))) < 1e-12
assert abs(at_point(f_sym) - primitive_xx(0.7, 1.3, 1.9)) < 1e-12
assert abs(at_point(g_sym) - primitive_xy(0.7, 1.3, 1.9)) < 1e-12

# ---------- test: kernel against direct six-fold quadrature ----------
M = 24
K48 = full_kernel(2 * M)
S48 = spectrum(K48)
nodes, weights = np.polynomial.legendre.leggauss(8)
gap = ((nodes[:, None] - nodes[None, :]) / 2).ravel()
gap_weight = (weights[:, None] * weights[None, :] / 4).ravel()
shift = (2, 1, -1)
d = np.meshgrid(*[s + gap for s in shift], indexing="ij", sparse=True)
w6 = (gap_weight[:, None, None] * gap_weight[None, :, None]
      * gap_weight[None, None, :])
dist = np.sqrt(d[0]**2 + d[1]**2 + d[2]**2)
kernel_error = 0.0
for i in range(3):
    for j in range(3):
        direct = np.sum(w6 * ((i == j) / dist**3 - 3 * d[i] * d[j] / dist**5))
        kernel_error = max(kernel_error,
                           abs(direct / (4 * PI) - K48[i, j][shift]))
assert kernel_error < 1e-7
trace = K48[0, 0] + K48[1, 1] + K48[2, 2]
trace[0, 0, 0] -= 1
trace_error = abs(trace).max()
assert trace_error < 1e-9          # rounding of large primitives
assert abs(K48[0, 0, 0, 0, 0] - 1 / 3) < 1e-12

# ---------- test: FFT against explicit sum, and spectrum in [0,1] ----------
rng = np.random.default_rng(5)
small = (rng.random((4, 4, 4)) < 0.5).astype(float)
cells = np.argwhere(small > 0)
delta = cells[:, None, :] - cells[None, :, :]
blocks = K48[:, :, delta[..., 0], delta[..., 1], delta[..., 2]]
dense = blocks.transpose(0, 2, 1, 3).reshape(3 * len(cells), 3 * len(cells))
p_cells = rng.normal(size=(3, len(cells)))
p_grid = np.zeros((3, 4, 4, 4))
p_grid[:, cells[:, 0], cells[:, 1], cells[:, 2]] = p_cells
fft_result = apply_operator(spectrum(full_kernel(8)), p_grid)
fft_result = fft_result[:, cells[:, 0], cells[:, 1], cells[:, 2]].ravel()
fft_error = abs(fft_result - dense @ p_cells.ravel()).max()
assert fft_error < 1e-10
levels = np.linalg.eigvalsh(dense)
assert levels[0] > -1e-10 and levels[-1] < 1 + 1e-10


# ---------- bricks: charged-face quadrature ----------
def brick_factor(c, a, b):
    """Average factor along edge c of an a x b x c brick, from its two faces."""
    t, w = np.polynomial.legendre.leggauss(40)
    t, w = (t + 1) / 2, w / 2
    corner, total = np.arctan2(b, a), 0.0
    for low, high, first in ((0, corner, True), (corner, PI / 2, False)):
        for angle, wa in zip(low + (high - low) * t, (high - low) * w):
            reach = a / np.cos(angle) if first else b / np.sin(angle)
            rho = reach * t
            total += wa * reach * np.sum(
                w * (a - rho * np.cos(angle)) * (b - rho * np.sin(angle))
                * (1 - rho / np.sqrt(rho**2 + c * c)))
    return 4 * total / (2 * PI * a * b * c)


cube = np.ones((M, M, M))
N_cube = average_tensor(S48, cube)
cube_faces = brick_factor(1, 1, 1)
assert abs(N_cube - np.eye(3) / 3).max() < 1e-8
assert abs(cube_faces - 1 / 3) < 1e-8
cube_local = convolve(S48[0, 0], cube)
brick = np.zeros((M, M, M))
brick[:16, :8, :8] = 1
N_brick = average_tensor(S48, brick)
brick_exact = brick_factor(2, 1, 1)
assert abs(N_brick[0, 0] - brick_exact) < 1e-8
assert abs(N_brick[1, 1] - brick_factor(1, 2, 1)) < 1e-8

# ---------- a crude point-dipole kernel passes cube and sphere, fails bricks ----
offsets = np.fft.fftfreq(2 * M) * 2 * M
ox, oy, oz = np.meshgrid(offsets, offsets, offsets, indexing="ij", sparse=True)
r2 = ox**2 + oy**2 + oz**2
r2[0, 0, 0] = 1
dipole = (1 / r2**1.5 - 3 * ox**2 / r2**2.5) / (4 * PI)
dipole[0, 0, 0] = 1 / 3
S_dipole = spectrum(dipole)


def ellipsoid(width, semi, centre):
    i = np.arange(width)
    x, y, z = np.meshgrid(i, i, i, indexing="ij", sparse=True)
    return (((x - centre[0]) / semi[0])**2 + ((y - centre[1]) / semi[1])**2
            + ((z - centre[2]) / semi[2])**2 <= 1).astype(float)


mean_in = lambda field, body: field[body > 0].mean()
middle = np.full(3, M / 2 - 0.5)
sphere = ellipsoid(M, (11, 11, 11), middle)
N_sphere = average_tensor(S48, sphere)
assert abs(N_sphere - np.eye(3) / 3).max() < 1e-6
dip_cube = mean_in(convolve(S_dipole, cube), cube)
dip_sphere = mean_in(convolve(S_dipole, sphere), sphere)
dip_brick = mean_in(convolve(S_dipole, brick), brick)
two = np.zeros((M, M, M))
two[:2, 0, 0] = 1
dip_two = mean_in(convolve(S_dipole, two), two)
assert abs(dip_cube - 1 / 3) < 1e-8 and abs(dip_sphere - 1 / 3) < 1e-8
assert abs(dip_two - brick_exact) > 0.02 and abs(dip_brick - brick_exact) > 1e-4
assert abs(average_tensor(S48, two)[0, 0] - brick_exact) < 1e-8

# ---------- periodic k-space kernel on a padded box ----------
k2 = r2.copy()
power = abs(np.fft.fftn(cube, s=(2 * M,) * 3, axes=(0, 1, 2)))**2
longitudinal = ox**2 / k2
periodic_cube = np.sum(power * longitudinal) / (2 * M)**3 / cube.sum()
fill = cube.sum() / (2 * M)**3
assert abs(periodic_cube - (1 - fill) / 3) < 1e-10

# ---------- curved bodies: convergence over random centres ----------
ecc = np.sqrt(0.75)
spheroid_exact = (1 - ecc**2) / ecc**2 * (np.arctanh(ecc) / ecc - 1)
integral = quad(lambda s: 1 / ((s + 4)**1.5 * (s + 1)), 0, np.inf)[0]
assert abs(spheroid_exact - integral) < 1e-8   # half the product of semi-axes is 1
rms_sphere, rms_spheroid, worst_voxel = [], [], []
for width in (12, 24, 48):
    radius = width // 2 - 1
    Sxx = spectrum(voxel_kernel(primitive_xx, 2 * width))
    errors = []
    for trial in range(8):
        centre = width / 2 - 0.5 + rng.uniform(-0.5, 0.5, 3)
        row = []
        for semi, exact in (((radius,) * 3, 1 / 3),
                            ((radius, radius / 2, radius / 2), spheroid_exact)):
            shape = ellipsoid(width, semi, centre)
            row.append(mean_in(convolve(Sxx, shape), shape) - exact)
        errors.append(row)
    rms = np.sqrt(np.mean(np.square(errors), axis=0))
    rms_sphere.append(rms[0])
    rms_spheroid.append(rms[1])
    ball = ellipsoid(width, (radius,) * 3, np.full(3, width / 2 - 0.5))
    worst_voxel.append(abs(convolve(Sxx, ball)[ball > 0] - 1 / 3).max())
for rms in (rms_sphere, rms_spheroid):
    assert rms[2] < 0.5 * rms[0] and rms[2] < 0.01
assert worst_voxel[2] > 0.5 * worst_voxel[1]
sphere_local = convolve(S48[0, 0], sphere) - 1 / 3
core = ellipsoid(M, (5.5,) * 3, middle)
rms_all = np.sqrt(mean_in(sphere_local**2, sphere))
rms_core = np.sqrt(mean_in(sphere_local**2, core))
assert rms_core < rms_all / 3

# ---------- worked example: L-shaped particle ----------
h_nm = 0.5


def l_shape(width, per_nm):
    body = np.zeros((width,) * 3)
    body[:4 * per_nm, :10 * per_nm, :6 * per_nm] = 1
    body[:12 * per_nm, :4 * per_nm, :6 * per_nm] = 1
    return body


L_fine, L_coarse = l_shape(24, 2), l_shape(12, 1)
S24 = spectrum(full_kernel(24))
N = average_tensor(S48, L_fine)
N_coarse = average_tensor(S24, L_coarse)
assert abs(N - N_coarse).max() < 1e-8      # same body, so same answer
N_unpadded = average_tensor(S24, L_fine)
assert abs(N_unpadded - N).max() > 0.01

# independent road: overlap of the body with its shifted copy
boxes = [((0, 4), (0, 10), (0, 6)), ((4, 12), (0, 4), (0, 6))]
volume_nm3 = sum(np.prod([hi - lo for lo, hi in b]) for b in boxes)
t32, w32 = np.polynomial.legendre.leggauss(32)
t32, w32 = (t32 + 1) / 2, w32 / 2
phi = np.concatenate([t32, 1 + t32]) * PI / 2
w_phi = np.concatenate([w32, w32]) * PI / 2
cos_t, sin_t = t32[:, None], np.sqrt(1 - t32[:, None]**2)
unit = [sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t + 0 * phi]
reach, steps = 17.0, 500
t = (np.arange(steps) + 0.5) * reach / steps
overlap = 0.0
for b1 in boxes:
    for b2 in boxes:
        part = 1.0
        for ax in range(3):
            s = unit[ax][..., None] * t
            part = part * np.maximum(0, np.minimum(b1[ax][1], b2[ax][1] + s)
                                     - np.maximum(b1[ax][0], b2[ax][0] + s))
        overlap = overlap + part
radial = np.sum((overlap / volume_nm3 - 1) / t, axis=-1) * reach / steps
solid = 4 * w32[:, None] * w_phi
overlap_error = 0.0
for i, j in ((0, 0), (1, 1), (2, 2), (0, 1)):
    value = (i == j) / 3 + np.sum(
        solid * ((i == j) - 3 * unit[i] * unit[j]) * radial) / (4 * PI)
    overlap_error = max(overlap_error, abs(value - N[i, j]))
assert overlap_error < 1e-3        # kinks limit this quadrature


# ---------- polarizable background, by conjugate gradients ----------
def opposing_field(spec, body, chi):
    """Mean opposing x field, unit P/eps0, for frozen P along x plus response."""
    inverse = (1 / np.array(chi, float))[:, None, None, None]
    frozen = np.zeros((3,) + body.shape)
    frozen[0] = body
    p = np.zeros_like(frozen)
    residual = -body * apply_operator(spec, frozen)
    search, size = residual.copy(), np.sum(residual**2)
    target = size * 1e-14
    for _ in range(400):
        image = body * (inverse * search + apply_operator(spec, search))
        step = size / np.sum(search * image)
        p += step * search
        residual -= step * image
        new_size = np.sum(residual**2)
        if new_size < target:
            break
        search = residual + new_size / size * search
        size = new_size
    else:
        raise AssertionError("conjugate gradients did not converge")
    return -np.sum(inverse[0] * p[0]) / body.sum()


eps_b, chi_transverse, chi_polar = 7.0, 300.0, 100.0
chi_b = eps_b - 1
sphere_background = opposing_field(S48, sphere, (chi_b,) * 3)
assert abs(sphere_background * (eps_b + 2) - 1) < 0.06   # staircase surface
estimate = (N @ np.linalg.inv(np.eye(3) + chi_b * N))[0, 0]
iso_coarse = opposing_field(S24, L_coarse, (chi_b,) * 3)
iso_fine = opposing_field(S48, L_fine, (chi_b,) * 3)
aniso = opposing_field(S48, L_fine, (chi_b, chi_transverse, chi_transverse))
assert estimate > iso_coarse > iso_fine > aniso > 0

# ---------- engineering numbers ----------
P_uC = 25.0
P_SI = P_uC * 1e-2
unit_field = P_SI / const.epsilon_0 / 1e8          # MV/cm
E_rigid = -N[:, 0] * unit_field
E_background = iso_fine * unit_field
breakdown, gap_eV, wall_mJ, pyro, swing = 1.0, 3.0, 10.0, 0.02, 50.0
drop_V = E_background * 1e8 * 12e-9
tunnel_nm = gap_eV / (E_background * 1e8) * 1e9
energy_unit = P_SI**2 / (2 * const.epsilon_0) * volume_nm3 * 1e-27 / const.e
stripe_sign = np.where((np.arange(M) // 4) % 2 == 0, 1.0, -1.0)[None, :, None]
striped = L_fine * stripe_sign
N_stripe = np.sum(striped * convolve(S48[0, 0], striped)) / L_fine.sum()
wall_nm2 = np.sum(striped[:, 1:] * striped[:, :-1] < 0) * h_nm**2
wall_eV = wall_mJ * 1e-3 * wall_nm2 * 1e-18 / const.e
assert N_stripe * energy_unit + wall_eV < N[0, 0] * energy_unit
values, vectors = np.linalg.eigh(N)
in_plane = vectors[:, 0]
angle = np.degrees(np.arctan2(in_plane[1], in_plane[0]))
angle = (angle + 90) % 180 - 90

print(f"kernel vs six-fold quadrature, max error: {kernel_error:.1e}")
print(f"kernel trace, max error: {trace_error:.1e}")
print(f"FFT vs explicit sum, max error: {fft_error:.1e}")
print(f"random body, operator spectrum: {levels[0]:.4f} to {levels[-1]:.4f}")
print(f"cube average Nxx: {N_cube[0, 0]:.10f}; charged faces: {cube_faces:.10f}")
print(f"cube 24^3, local Nxx min, max: {cube_local.min():.4f}, {cube_local.max():.4f}")
print(f"centred sphere R=11 average Nxx: {N_sphere[0, 0]:.10f}")
print(f"sphere local rms error, all / core r<R/2: {rms_all:.4f} / {rms_core:.5f}")
print(f"brick 2:1:1 long axis, FFT: {N_brick[0, 0]:.8f}; faces: {brick_exact:.8f}")
print(f"point dipoles, cube and sphere: {dip_cube:.8f}, {dip_sphere:.8f}")
print(f"point dipoles, brick 2x1x1 and 16x8x8 voxels: {dip_two:.5f}, {dip_brick:.5f}")
print(f"periodic k-kernel, cube, fill {fill:.3f}: {periodic_cube:.6f}")
print(f"spheroid 2:1 exact long-axis factor: {spheroid_exact:.6f}")
for k, radius in enumerate((5, 11, 23)):
    print(f"R={radius} voxels: rms error sphere {rms_sphere[k]:.5f}, spheroid "
          f"{rms_spheroid[k]:.5f}; worst voxel {worst_voxel[k]:.3f}")
print(f"L particle: 12 x 10 x 6 nm, arms 4 nm, volume {volume_nm3:.0f} nm^3")
print(f"voxel edge {h_nm} nm, voxels: {int(L_fine.sum())}")
print(f"L: Nxx {N[0, 0]:.6f}, Nyy {N[1, 1]:.6f}, Nzz {N[2, 2]:.6f}, Nxy {N[0, 1]:.6f}")
print(f"L: change from 1 nm to 0.5 nm voxels: {abs(N - N_coarse).max():.1e}")
print(f"L: overlap quadrature, max difference: {overlap_error:.1e}")
print(f"L without padding: Nxx {N_unpadded[0, 0]:.4f}, Nyy {N_unpadded[1, 1]:.4f}")
print(f"L principal values: {values[0]:.5f}, {values[1]:.5f}, {values[2]:.5f}")
print(f"L lowest-factor axis, angle from x: {angle:.2f} deg")
print(f"polarization along x: {P_uC} uC/cm2; P/eps0: {unit_field:.1f} MV/cm")
print(f"rigid mean field Ex, Ey: {E_rigid[0]:.2f}, {E_rigid[1]:.2f} MV/cm")
print(f"background permittivity (rough): {eps_b}")
print(f"sphere with background, opposing field: {sphere_background:.5f} P/eps0")
print(f"same, exact 1/(eps_b+2): {1 / (eps_b + 2):.5f} P/eps0")
print(f"L mean-tensor estimate: {estimate:.5f} P/eps0")
print(f"L solved, 1 nm / 0.5 nm voxels: {iso_coarse:.5f} / {iso_fine:.5f} P/eps0")
print(f"L opposing field with background: {E_background:.2f} MV/cm")
print(f"transverse susceptibility (rough): {chi_transverse:.0f}")
print(f"L opposing field, soft transverse: {aniso * unit_field:.2f} MV/cm")
print(f"polar-axis soft susceptibility (rough): {chi_polar:.0f}")
print(f"change of P over P if the field stayed fixed (not self-consistent): {chi_polar * iso_fine:.1f}")
print(f"breakdown field (rough): {breakdown} MV/cm")
print(f"surface compensation needed: {100 * (1 - breakdown / E_background):.1f} %")
print(f"whole-particle mean field times 12 nm: {drop_V:.1f} V; band gap (rough): {gap_eV} eV")
print(f"tunnelling length gap/(eE): {tunnel_nm:.2f} nm")
print(f"uniform state, rigid field energy: {N[0, 0] * energy_unit:.0f} eV")
print(f"2 nm stripes: factor {N_stripe:.5f}, energy {N_stripe * energy_unit:.0f} eV")
print(f"walls: {wall_nm2:.0f} nm^2 at {wall_mJ} mJ/m2 (rough), {wall_eV:.1f} eV")
print(f"P drift, {pyro} uC/cm2/K (rough) over {swing:.0f} K: "
      f"{100 * pyro * swing / P_uC:.1f} %")
print("done: every assertion held")
```

Output:

```
kernel vs six-fold quadrature, max error: 7.4e-15
kernel trace, max error: 6.9e-12
FFT vs explicit sum, max error: 3.3e-16
random body, operator spectrum: 0.0570 to 0.7242
cube average Nxx: 0.3333333333; charged faces: 0.3333333333
cube 24^3, local Nxx min, max: 0.1579, 0.5475
centred sphere R=11 average Nxx: 0.3333333333
sphere local rms error, all / core r<R/2: 0.0358 / 0.00017
brick 2:1:1 long axis, FFT: 0.19831615; faces: 0.19831615
point dipoles, cube and sphere: 0.33333333, 0.33333333
point dipoles, brick 2x1x1 and 16x8x8 voxels: 0.17418, 0.19507
periodic k-kernel, cube, fill 0.125: 0.291667
spheroid 2:1 exact long-axis factor: 0.173564
R=5 voxels: rms error sphere 0.00464, spheroid 0.01716; worst voxel 0.195
R=11 voxels: rms error sphere 0.00093, spheroid 0.00626; worst voxel 0.239
R=23 voxels: rms error sphere 0.00018, spheroid 0.00286; worst voxel 0.284
L particle: 12 x 10 x 6 nm, arms 4 nm, volume 432 nm^3
voxel edge 0.5 nm, voxels: 3456
L: Nxx 0.282044, Nyy 0.346252, Nzz 0.371705, Nxy 0.035140
L: change from 1 nm to 0.5 nm voxels: 1.1e-16
L: overlap quadrature, max difference: 4.9e-06
L without padding: Nxx 0.2313, Nyy 0.3531
L principal values: 0.26655, 0.36175, 0.37170
L lowest-factor axis, angle from x: -23.79 deg
polarization along x: 25.0 uC/cm2; P/eps0: 282.4 MV/cm
rigid mean field Ex, Ey: -79.64, -9.92 MV/cm
background permittivity (rough): 7.0
sphere with background, opposing field: 0.11038 P/eps0
same, exact 1/(eps_b+2): 0.11111 P/eps0
L mean-tensor estimate: 0.10443 P/eps0
L solved, 1 nm / 0.5 nm voxels: 0.09122 / 0.09053 P/eps0
L opposing field with background: 25.56 MV/cm
transverse susceptibility (rough): 300
L opposing field, soft transverse: 24.49 MV/cm
polar-axis soft susceptibility (rough): 100
change of P over P if the field stayed fixed (not self-consistent): 9.1
breakdown field (rough): 1.0 MV/cm
surface compensation needed: 96.1 %
whole-particle mean field times 12 nm: 30.7 V; band gap (rough): 3.0 eV
tunnelling length gap/(eE): 1.17 nm
uniform state, rigid field energy: 2684 eV
2 nm stripes: factor 0.09169, energy 873 eV
walls: 144 nm^2 at 10.0 mJ/m2 (rough), 9.0 eV
P drift, 0.02 uC/cm2/K (rough) over 50 K: 4.0 %
done: every assertion held
```
